# Singlet-triplet splitting of the two-site Hubbard model for a moire bond

## Problem

Two neighbouring sites of a moire superlattice hold two holes. Each site has one orbital, and each hole carries a two-valued label $\sigma=\uparrow,\downarrow$, called spin here. The Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},$$

with real hopping $t$ and on-site repulsion $U>0$. The operators $c^\dagger_{i\sigma}$ create holes, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$.

Find the splitting $J=E_{\rm triplet}-E_{\rm singlet}$ between the triplet and the lowest singlet for any $U/t$, and its leading form for $U\gg|t|$. Evaluate it for $t=2$ meV and $U=100$ meV, and judge how far the number can be trusted for a real bilayer.

## A tempting solution

Take $U\gg|t|$. Two parallel spins cannot share a site, so they cannot hop, and the triplet energy is zero. For antiparallel spins, start from "up on site 1, down on site 2". Either hole can hop onto the other. Each hop has an amplitude of size $|t|$ and leads to a state that costs $U$. Second-order perturbation theory gives $-t^2/U$ for each of the two hops, so

$$E_{\rm antiparallel}=-\frac{2t^2}{U},\qquad J=\frac{2t^2}{U}\quad\text{(wrong)}.$$

The triplet energy and both amplitudes are right. The fault is that "up on 1, down on 2" is not a singlet.

## Where it fails

Fix the order of the operators, since the signs depend on it:

$$|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |b\rangle=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,\quad |20\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |02\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .$$

With $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ and $c^\dagger_{1\downarrow}c^\dagger_{2\downarrow}|0\rangle$, these are all six two-hole states.

A hopping term obeys $[c^\dagger_{j\sigma}c_{i\sigma},c^\dagger_{i\sigma}]=c^\dagger_{j\sigma}$ for $i\neq j$ and commutes with the other creation operators. It therefore replaces $c^\dagger_{i\sigma}$ by $c^\dagger_{j\sigma}$ in the same position. In $|a\rangle$, moving the up hole gives $c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle=|02\rangle$, and moving the down hole gives $|20\rangle$. In $|b\rangle$, the same moves give $c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle=-|20\rangle$ and $c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-|02\rangle$. Hence

$$H|a\rangle=-t\left(|20\rangle+|02\rangle\right),\qquad H|b\rangle=+t\left(|20\rangle+|02\rangle\right).$$

Both states reach the same doubly occupied states. A hole can hop over and its partner can hop back, which turns $|a\rangle$ into $|b\rangle$. The tempting solution kept the return to $|a\rangle$ and dropped this exchange.

To include it, let $x_k$ be the amplitude of a doubly occupied state $k$, and $x_n$ that of $n=a,b$. The Schrödinger equation gives $(E-U)x_k=\sum_n\langle k|H|n\rangle x_n$. For $|E|\ll U$ this is $x_k\approx-\sum_n\langle k|H|n\rangle x_n/U$. Inserting it in the equations for $x_a$ and $x_b$ gives the effective matrix

$$(H_{\rm eff})_{mn}=-\frac1U\sum_{k}\langle m|H|k\rangle\langle k|H|n\rangle .$$

Each diagonal element is $-2t^2/U$. The off-diagonal one is $-[(-t)(t)+(-t)(t)]/U=+2t^2/U$. Thus

$$H_{\rm eff}=\frac{2t^2}{U}\begin{pmatrix}-1&1\\1&-1\end{pmatrix}.$$

The combination $|a\rangle-|b\rangle$ has energy $-4t^2/U$, and $|a\rangle+|b\rangle$ has energy $0$. The tempting value $-2t^2/U$ is the average of the two: it is the expectation value of $H_{\rm eff}$ in $|a\rangle$, which is an equal superposition of singlet and triplet.

## The solution for any $U/t$

**Triplet.** Hopping in $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ would produce $c^\dagger_{2\uparrow}c^\dagger_{2\uparrow}=0$ or $c^\dagger_{1\uparrow}c^\dagger_{1\uparrow}=0$. This state has no double occupancy either, so its energy is zero. The same holds with both spins down. Lowering one spin at a time in the up-up state gives $|b\rangle+|a\rangle$, so the third triplet state is

$$|t_0\rangle=\frac{|a\rangle+|b\rangle}{\sqrt2},\qquad H|t_0\rangle=0,$$

because the two hopping contributions cancel. All three triplet energies vanish for every $U$.

**Singlets.** The orthogonal combination is $|s\rangle=(|a\rangle-|b\rangle)/\sqrt2$. Raising a spin turns both $|a\rangle$ and $|b\rangle$ into $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$, so the difference gives zero. With equal numbers of up and down spins, $|s\rangle$ is then a singlet. Raising a spin in $|20\rangle$ or $|02\rangle$ also gives zero, so these are singlets too. Define $|\pm\rangle=(|20\rangle\pm|02\rangle)/\sqrt2$. Then

$$H|s\rangle=\frac{-t-t}{\sqrt2}\left(|20\rangle+|02\rangle\right)=-2t\,|+\rangle .$$

One factor $\sqrt2$ comes from the two spin arrangements, the other from the two doubly occupied states. Since $H$ is Hermitian and $H|s\rangle$ contains no $|-\rangle$, the state $|-\rangle$ does not couple to $|s\rangle$. One hop never connects $|20\rangle$ to $|02\rangle$, so $|-\rangle$ is an eigenstate with energy $U$. In the basis $|s\rangle,|+\rangle$ there remains

$$H=\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(E-U)-4t^2=0,\qquad E_\pm=\frac{U\pm\sqrt{U^2+16t^2}}2 .$$

The lower root is the lowest singlet. With the triplet at zero, $J=-E_-$:

$$\boxed{J=\frac{\sqrt{U^2+16t^2}-U}{2}}$$

Only $t^2$ enters, so the sign convention for hole hopping does not matter.

## Strong repulsion

Put $E=-J$ in the quadratic equation:

$$J(J+U)=4t^2 .$$

For $t\neq0$, $J$ is positive, so $J=4t^2/(U+J)<4t^2/U$. Dividing the equation by $UJ$ gives

$$\frac{4t^2/U}{J}=1+\frac JU .$$

The relative excess of $4t^2/U$ over the true splitting is therefore $J/U$. It is below $4t^2/U^2$ and vanishes as $U/|t|\to\infty$, which proves

$$J\to\frac{4t^2}{U}\qquad(U\gg|t|).$$

For the corrections, use $\sqrt{1+x}=1+x/2-x^2/8+x^3/16-\dots$ with $x=16t^2/U^2$:

$$J=\frac U2\left(\frac x2-\frac{x^2}8+\frac{x^3}{16}-\dots\right)=\frac{4t^2}U-\frac{16t^4}{U^3}+\frac{128t^6}{U^5}-\dots$$

Diagonalizing the six-state problem gives:

| $U/t$ | $J/t$ | $4t/U$ | excess of $4t/U$ |
|---|---|---|---|
| 1 | 1.562 | 4.000 | 156 % |
| 5 | 0.702 | 0.800 | 14 % |
| 10 | 0.385 | 0.400 | 3.9 % |
| 50 | 0.0799 | 0.0800 | 0.16 % |

The first row belongs to the opposite limit. For $U\ll|t|$, expanding the root gives

$$J\approx2|t|-\frac U2+\frac{U^2}{16|t|},$$

which is $1.5625\,t$ at $U=t$. At $U=0$ both holes of the singlet occupy the lower orbital of the pair, with total energy $-2|t|$. The triplet needs one hole in each orbital, with total energy zero. The splitting is then an orbital energy, and the picture of two localized spins does not apply.

How localized the holes are follows from the ground state $\alpha|s\rangle+\beta|+\rangle$. The first row of the matrix equation, $-2t\beta=-J\alpha$, gives $\beta/\alpha=J/2t$. The probability of double occupancy is

$$d=\frac{\beta^2}{\alpha^2+\beta^2}=\frac{J^2}{J^2+4t^2}=\frac{J}{2J+U}=\frac{J}{\sqrt{U^2+16t^2}},$$

where $4t^2=J^2+UJ$ was used. For strong repulsion $d\approx4t^2/U^2$.

When $d$ is small, the four low levels are those of two coupled spins. Since $\mathbf S_1\cdot\mathbf S_2$ is $-3/4$ in a singlet and $1/4$ in a triplet, $J(\mathbf S_1\cdot\mathbf S_2-1/4)$ has the levels $-J$ and $0$. The antiferromagnetic coupling comes from virtual hops that lower the singlet and are denied to the triplet.

## Numbers for a moire bond

For $t=2$ meV and $U=100$ meV,

$$\sqrt{U^2+16t^2}=\sqrt{10000+64}\ \text{meV}=100.319\ \text{meV},\qquad J=\frac{0.319}{2}\ \text{meV}=0.160\ \text{meV}.$$

Divided by Boltzmann's constant $k_B$, this is 1.85 K. The limiting formula also gives $4\times4/100=0.160$ meV; the two differ by 0.16 %. The double occupancy is $d=0.0016$.

At temperature $T$ the doubly occupied levels are negligible here, and the singlet competes with three triplet states:

$$p_{\rm singlet}=\frac1{1+3e^{-J/k_BT}} .$$

At 1.5 K this is 0.53. The pair is far from frozen into its singlet, although above the value $1/4$ of fully disordered spins.

## What the model leaves out

**Coulomb terms between the sites.** Let $w_1,w_2$ be real orthonormal orbitals, $W$ the repulsion, and

$$(ij|kl)=\iint w_iw_j(\mathbf r)\,W(\mathbf r-\mathbf r')\,w_kw_l(\mathbf r')\,d^2r\,d^2r' .$$

Besides $U=(11|11)$ there are the neighbour repulsion $V=(11|22)$, the direct exchange $K=(12|12)$ and the assisted hopping $A=(11|12)$. The spatial functions $[w_1(\mathbf r)w_2(\mathbf r')\pm w_2(\mathbf r)w_1(\mathbf r')]/\sqrt2$ have repulsion energies $V\pm K$, with plus for $|s\rangle$ and minus for the triplet. The state $|+\rangle$ has $U+K$. Between $|s\rangle$ and $|+\rangle$ there are four equal terms $A/2$, so the coupling becomes $-2t+2A$. The lower singlet is now

$$E_-=K+\frac{U+V}2-\frac12\sqrt{(U-V)^2+16(t-A)^2},$$

and subtracting it from $V-K$ gives

$$J=-2K+\frac{\sqrt{(U-V)^2+16(t-A)^2}-(U-V)}2 .$$

A hop now costs $U-V$, because it also removes the repulsion between neighbours, while $K$ favours the triplet.

For a size estimate, take Gaussian orbitals $\propto e^{-r^2/2\ell^2}$ with $\ell=2$ nm, 8 nm apart, made orthogonal symmetrically. Their raw overlap is 0.018. A Coulomb repulsion with dielectric constant 9.0 reproduces $U=100$ meV. The integrals are then $V=20.7$ meV, $K=0.023$ meV and $A=-0.25$ meV. With $t$ held at 2 meV, $V$ alone raises $J$ from 0.160 to 0.20 meV, adding $A$ gives 0.26 meV, and adding $K$ brings it back to 0.21 meV. Even a small $K$ matters, since it competes with $t^2/U$ and not with $U$. It also grows steeply with the orbital radius: for $\ell=2.4$ nm, with $t$ and $U$ held fixed, the same estimate gives $K=0.20$ meV and $J=-0.08$ meV. This negative sign is an artefact of the rigid orbitals. For two holes with ordinary kinetic energy and real, spin-independent local potentials, the triplet has a real antisymmetric spatial function $\psi$. The function $|\psi|$ is symmetric and has the same energy, so the lowest singlet cannot lie above the triplet. The estimate has therefore failed at this radius.

**Higher orbitals.** A harmonic well with this $\ell$ and a hole mass $m$ of 0.45 electron masses has level spacing $\hbar\omega=\hbar^2/(m\ell^2)=42$ meV, less than $U$. Two holes on one site can therefore avoid each other by mixing in higher orbitals. Their centre of mass separates. With $y$ the distance between the holes divided by $\ell$, the relative motion in units of $\hbar\omega$ obeys

$$\left(-\nabla_y^2+\frac{y^2}4+\frac\beta y\right)\psi=\varepsilon\psi,$$

where $\beta$ is the Coulomb energy at distance $\ell$ divided by $\hbar\omega$. Without repulsion $\varepsilon=1$, so the cost of double occupancy is $(\varepsilon-1)\hbar\omega$. The lowest solution gives 70 meV instead of 100 meV, and $J=0.23$ meV at fixed $t$. Subtracting $V$ as well gives 0.32 meV, or 3.8 K, twice the starting value. This last figure omits $A$ and $K$ and is an indication of size. The harmonic well is itself a rough stand-in: a moire potential flattens away from its minima, which brings the levels closer together. With this curvature and a period of 8 nm, the simplest triangular cosine potential is only about 39 meV deep from minimum to maximum, less than $\hbar\omega$. The higher levels are then broad bands and not levels of a separate well, so the 70 meV shows the direction of the change and not its exact size. Even the lowest orbital is wider than assumed: in this potential its Wannier function has a root-mean-square radius of about 3.4 nm, against 2 nm for the Gaussian. The nearest hopping is then 1.7 meV, the second-neighbour hopping about a fifth of that in size, and at the same dielectric constant the rigid orbital gives $U\approx72$ meV and $K\approx0.7$ meV.

**Unequal sites.** Site energies $\pm\Delta/2$ put the doubly occupied states at $U\pm\Delta$. Each couples to $|s\rangle$ with amplitude $-\sqrt2\,t$, so for $|t|\ll U-|\Delta|$

$$J\approx\frac{2t^2}{U+\Delta}+\frac{2t^2}{U-\Delta}=\frac{4t^2U}{U^2-\Delta^2}.$$

For $\Delta=10$ meV, diagonalization gives 0.161 meV, a rise of 1 %.

**More sites.** Three spins coupled pairwise by $J$ have a gap $3J/2$ between total spin $1/2$ and $3/2$, because $\sum\mathbf S_i\cdot\mathbf S_j$ is $-3/4$ and $+3/4$. Diagonalizing a Hubbard triangle with three holes and the same real $t$ and $U$, and dividing its gap by $3/2$, changes $J$ by only 0.04 %. The bond coupling carries over to the triangle, but the gap does not: it is $3J/2$ there. The pair splitting should not be read as the spin gap of a lattice.

## The real case

The parameters are meant for holes in a WSe$_2$/WS$_2$ bilayer, whose moire period is roughly 8 nm. The values of $t$ and $U$ are rough, typical in size, and depend on twist, strain and nearby gates. The label $\sigma$ is there a locked spin and valley index, and the hopping may carry opposite phases $e^{\pm i\varphi}$ for its two values. On a single bond these can be absorbed into $c_{2\sigma}$ without changing any $n_{i\sigma}$, so the levels stay the same, though "singlet" then refers to the redefined spins. Around a triangle the phases cannot in general be absorbed, so the triangle result above, found for real hopping, need not apply.

The assumption most strained by these numbers is that of one rigid orbital per site with purely on-site repulsion. The estimates above for the Coulomb terms and higher orbitals move $J$ from 0.16 meV to values between 0.20 and 0.32 meV. None of them includes all the corrections at once, so this range is not a bound. In particular, the repulsion also pushes the holes apart within their wells, which weakens the tunnelling and can bring $J$ below 0.16 meV. For a model double well with $\ell=2$ nm, minima 8 nm apart and a barrier chosen to give $t=2$ meV, solving the two interacting holes directly gives about 0.10 meV, below all the partial estimates. The hopping matters as much: in the model without these corrections $J\propto t^2$ for strong repulsion, so a value of $t$ larger by half raises $J$ by a factor of about 2.2, and half the value lowers it to about a quarter. With $t$ near 2 meV, $U$ near 100 meV and orbitals as compact as assumed here, the estimates indicate only the order of magnitude of the coupling, 0.1 meV or about a kelvin. For wider orbitals, such as those of the simple cosine potential, the rigid-orbital estimate for two holes fails even in sign. The argument that keeps the singlet lowest holds for two holes only and does not fix the sign of the coupling in a lattice with many holes. Hence a prediction for a real bilayer needs the interacting holes to be solved in the potential of that bilayer. The 0.16 % error of $4t^2/U$ is negligible beside these uncertainties. The input values of the main example are listed in the numerical output.

## Table of computed values

```
U/t, J/t from diagonalization, 4t/U, excess of 4t/U in %
   1   1.56155   4.00000   156.155
   2   1.23607   2.00000    61.803
   5   0.70156   0.80000    14.031
  10   0.38516   0.40000     3.852
  20   0.19804   0.20000     0.990
  50   0.07987   0.08000     0.160
fitted t^4/U^3 coefficient at U/t=40: -15.920
fitted t^6/U^5 coefficient at U/t=40: 127.21
input t = 2.0 meV, U = 100.0 meV, U/t = 50
input period = 8.0 nm, orbital radius = 2.0 nm
input hole mass = 0.45 electron masses
square root sqrt(U^2+16t^2) = 100.31949 meV
J exact = 0.15974 meV = 1.854 K
4t^2/U = 0.16000 meV
excess of 4t^2/U over J = 0.160 %
double occupancy in singlet = 0.001592
4t^2/U^2 = 0.001600
singlet population at 1.5 K = 0.534
implied effective dielectric constant = 9.02
overlap of the raw Gaussians = 0.01832
U of orthogonalized orbitals = 100.023 meV
neighbour repulsion V = 20.70 meV
direct exchange K = 0.02256 meV
assisted hopping A = -0.2528 meV, t - A = 2.2528 meV
J with V only = 0.2012 meV
J with V and A = 0.2551 meV
J with V, A and K = 0.2100 meV = 2.44 K
harmonic level spacing = 42.3 meV
U with higher orbitals = 69.7 meV
J with that U = 0.2290 meV
J with that U and V = 0.3247 meV = 3.77 K
J with site difference 10.0 meV = 0.16135 meV
effective J on a triangle = 0.15981 meV
change from the third site = 0.040 %
```
